\section*{Fixing or Fitting the Terrace Energy When Extracting Step Interactions}

Five vicinal slabs of the model crystal below, relaxed to a residual force of $10^{-9}$ eV$/r_0$, give a step interaction coefficient $B=0.029$ eV$\,r_0^2$. If the bulk energy per atom is too high by $10^{-5}$ eV and the flat reference slab has 24 rows against the 88 of the vicinal ones, the same five energies give $0.063$. The value from wide terraces is $0.042$. No slab energy is at fault. The outcome is decided by settings: the lattice constant, thickness and convergence of the reference slab, whether its energy is held fixed or fitted, and the range of terrace widths.

\section{What is fitted}

Take $T=0$ and straight monatomic steps of height $h$, with spacing $\ell$ measured along the terrace, so that the step density is $\rho=1/\ell$ and the miscut obeys $\tan\theta=h\rho$. A slab of $N$ atoms with two equivalent faces and one step per face in the cell has energy $E$, and $e_b$ is the bulk energy per atom. The excess of one face is
\begin{equation}
W=\tfrac12(E-Ne_b)=\gamma_0\ell+\beta+\frac{B}{\ell^2}+\frac{C}{\ell^3}+\frac{D}{\ell^4}+\dots
\label{eq:W}
\end{equation}
Here $\gamma_0$ is the terrace energy, $\beta$ the energy of an isolated step, and the rest is the step interaction, taken to be elastic. The surface period has length $\ell/\cos\theta$, so $\gamma(\theta)=W\cos\theta/\ell$. The simple series in $\rho$ belongs to the projected energy $f=W/\ell=\gamma/\cos\theta=\gamma_0+\beta\rho+B\rho^3+\dots$, not to $\gamma$. With $\cos\theta=(1+h^2\rho^2)^{-1/2}=1-h^2\rho^2/2+\dots$,
\begin{equation}
\gamma=\gamma_0+\beta\rho-\tfrac12\gamma_0h^2\rho^2+\big(B-\tfrac12\beta h^2\big)\rho^3+\dots
\end{equation}
so a fit of $\gamma$ mixes geometry into the $\rho^3$ coefficient. The energy per step is $\varepsilon=W-\gamma_0\ell$. In the \emph{fixed} setting $\gamma_0$ comes from a separate flat slab and $\varepsilon$ is fitted; in the \emph{free} setting $W$ is fitted with $\gamma_0$ as a parameter.

\section{A crystal in which the answer is known}

The model is a two-dimensional triangular crystal, elastically isotropic, with a second-moment (Gupta) energy on a fixed list of nearest-neighbour bonds. Lengths are in units of the bond length $r_0$, and $s=r-1$:
\begin{equation}
E=\sum_i\Big[A_r\sum_je^{-ps_{ij}}-\xi\sqrt{\varrho_i}\Big],\qquad \varrho_i=\sum_je^{-2qs_{ij}},
\end{equation}
with the round values $\xi=1$ eV, $p=10$, $q=3$. It has no Friedel oscillations, step entropy, kinks or elastic anisotropy. The row spacing and the area per atom are $h=\Omega=\sqrt3/2$. Under uniform dilation the energy per atom is $e(s)=6A_re^{-ps}-\sqrt6\,\xi e^{-qs}$. The condition $e'(0)=0$ gives $A_r=\xi q/(p\sqrt6)=0.1225$ eV and $e_b=-1.7146$ eV.

With $\mathbf a_1=(1,0)$ and $\mathbf a_2=(\tfrac12,h)$ the vicinal period is $\mathbf T=n\mathbf a_1+\mathbf a_2$, so $\ell=n+\tfrac12$. The index $m=nj-i$ of site $i\mathbf a_1+j\mathbf a_2$ is unchanged by $\mathbf T$ and labels one atom per cell. The bonds $-\mathbf a_1$, $\mathbf a_2$, $\mathbf a_2-\mathbf a_1$ join $m$ to $m+1$, $m+n$, $m+n+1$, and the slab is $0\le m<N$. A slab $L$ rows thick has $N\Omega=\ell Lh$, so $N=L\ell$ with $L$ even. At the top face the last atom lacks three neighbours, the next $n-1$ lack two and one more lacks one. With $c_z=A_rz-\xi\sqrt z-e_b$ the unrelaxed excess is
\begin{equation}
W=c_3+(n-1)c_4+c_5=c_4\ell+\big(c_3+c_5-\tfrac32c_4\big),
\end{equation}
so $\gamma_0=0.2045$ eV$/r_0$, $\beta=0.44096-0.30681=0.13415$ eV and $B=0$: in this model the interaction comes from relaxation. Writing $n$ for $\ell$ moves $\gamma_0/2$ into $\beta$, which for the relaxed surface is $0.099$ eV, about as large as $\beta$.

The slabs are relaxed by Newton steps at fixed $\mathbf T$. Write $E=\sum_b\phi(r_b)+\sum_iF(\varrho_i)$ with $\phi=2A_re^{-ps}$, $F=-\xi\sqrt\varrho$, $w=e^{-2qs}$. A change $\delta\mathbf d$ of a bond vector changes its length by $\hat{\mathbf n}\cdot\delta\mathbf d+(\hat{\mathbf t}\cdot\delta\mathbf d)^2/2r$, with $\hat{\mathbf n}$ along and $\hat{\mathbf t}$ across the bond. Collecting second-order terms,
\begin{equation}
\delta^2E=\sum_b\Big[v''(\hat{\mathbf n}\cdot\delta\mathbf d)^2+\frac{v'}{r}(\hat{\mathbf t}\cdot\delta\mathbf d)^2\Big]+\sum_iF''(\delta\varrho_i)^2,
\label{eq:H}
\end{equation}
where $v'=\phi'+(F_i'+F_j')w'$ and $v''=\phi''+(F'_i+F'_j)w''$. In the bulk $F'=-\xi/2\sqrt6$, so $v'=0$ and $v''=2A_rp^2-4q^2\xi/\sqrt6=2\xi q(p-2q)/\sqrt6$.

The same expression gives the Lam\'e constants. A shear $\epsilon_{xz}=c$ stretches the three bonds per atom by $c\sin2\vartheta=0,\pm c\sqrt3/2$; these sum to zero, so $\delta\varrho=0$ and the energy $\tfrac12v''\cdot\tfrac32c^2$ equals $2\mu c^2\Omega$. A dilation costs $\tfrac12e''(0)s^2=2(\lambda+\mu)s^2\Omega$ with $e''(0)=6A_rp^2-\sqrt6\,\xi q^2$. Hence
\begin{equation}
\mu=\frac{\sqrt3}{4}v'',\qquad \lambda+\mu=\frac{\sqrt6\,\xi q(p-q)}{4\Omega},
\end{equation}
that is $\mu=4.243$ and $\lambda=10.607$ eV$/r_0^2$. Inverting $\sigma_{xx}=(\lambda+2\mu)\epsilon_{xx}+\lambda\epsilon_{zz}$ and its partner for $\sigma_{zz}$ gives $\epsilon_{xx}=(\sigma_{xx}-\nu\sigma_{zz})/E^*$ with $\nu=\lambda/(\lambda+2\mu)$ and $E^*=4\mu(\lambda+\mu)/(\lambda+2\mu)=13.199$ eV$/r_0^2$.

\section{The elastic value of $B$}

Let the solid fill $z<0$ and carry a surface traction $\mathbf t\,e^{ikx}$, $k>0$. The decaying biharmonic Airy function is $\chi=(a+bkz)e^{kz+ikx}$, with $\sigma_{xx}=\chi_{zz}$, $\sigma_{zz}=\chi_{xx}$, $\sigma_{xz}=-\chi_{xz}$. At $z=0$ the amplitudes are
\begin{equation}
t_z=-k^2a,\qquad t_x=-ik^2(a+b),\qquad \sigma_{xx}=k^2(a+2b).
\end{equation}
For $t_x$ alone, $a=0$, $b=it_x/k^2$, $\sigma_{xx}=2it_x$, and $iku_x=\epsilon_{xx}$ gives $u_x=2t_x/E^*k$. For $t_z$ alone, $b=-a$ and $\sigma_{xx}=t_z$, so $u_x=-i(1-\nu)t_z/E^*k$. Since $\sigma_{xz}=0$ along the surface, $\partial_zu_x=-\partial_xu_z$; one more $x$ derivative gives $k^2u_z=\partial_z\epsilon_{xx}$. Equilibrium gives $\partial_z\sigma_{zz}=-\partial_x\sigma_{xz}=0$, and $\partial_z\sigma_{xx}=k^3(a+3b)=2kt_z$, so $u_z=2t_z/E^*k$. Reflection $x\to-x$ extends this to $k<0$: the diagonal response is $G(k)=2/E^*|k|$ and the cross response is proportional to $i/k$.

With no bulk stress and the same surface stress on both terraces a step exerts no net force, so its leading force distribution is a dipole, $\mathbf f=\mathbf p\,\delta'(x)$. Its energy in a displacement field is $-\int\mathbf f\cdot\mathbf u\,dx=\mathbf p\cdot\partial_x\mathbf u(0)$. A first dipole produces $\mathbf u=\mathbf p_1G'(x)$, so a second at distance $x$ has energy $\mathbf p_1\cdot\mathbf p_2\,G''(x)$, with
\begin{equation}
G''(x)=-\frac{2}{E^*}\int\frac{dk}{2\pi}|k|e^{ikx-\eta|k|}=-\frac{2}{\pi E^*}\mathrm{Re}\frac{1}{(\eta-ix)^2}\to\frac{2}{\pi E^*x^2}
\end{equation}
as $\eta\to0$. The cross part contributes $k^2\cdot i/k\propto ik$, the transform of $\delta'(x)$, which vanishes at $x\neq0$. This is the Marchenko--Parshin interaction, and it is why \eqref{eq:W} has no $1/\ell$ term when the slab sits at the bulk lattice constant.

Both components of $\mathbf p$ are measurable. The coupling $p_x\epsilon_{xx}$ makes $p_x=\partial\beta/\partial\epsilon_{xx}$, taken with the normal direction relaxed; for a relaxed cell the derivative of $E$ is the virial $\sum_bv'd_x^2/r$. For $p_z$, let $\tau$ be the terrace surface stress, the strain derivative of the excess energy per unstrained length. If the terrace at $x>0$ lies higher by $h$, it samples an external field at that height, which adds, to first order in $h$,
\begin{equation}
\tau h\int_0^\infty\partial_z\partial_xu_x\,dx=-\tau h\,\partial_zu_x(0)=\tau h\,\partial_xu_z(0),
\end{equation}
so $p_z=\tau h$. Like steps at distance $x$ repel with energy $A/x^2$, $A=2(p_x^2+\tau^2h^2)/\pi E^*$. Each step has two partners at distance $m\ell$ and owns half of each pair, so with $\sum m^{-2}=\pi^2/6$
\begin{equation}
B_v=\frac{\pi^2}{6}A=\frac{\pi(p_x^2+\tau^2h^2)}{3E^*}.
\label{eq:Bv}
\end{equation}
A down step is the mirror image of an up step. Under $x\to-x$ both $f_x$ and $\delta'$ change sign while $f_z$ does not, so $p_x$ and $\beta$ are kept and $p_z$ is reversed. For alternating steps at equal spacing, $\sum(-1)^mm^{-2}=-\pi^2/12$ replaces $\pi^2/6$ in the $p_z$ part:
\begin{equation}
B_v-B_s=\frac{2\tau^2h^2}{\pi E^*}\Big(\frac{\pi^2}{6}+\frac{\pi^2}{12}\Big)=\frac{\pi\tau^2h^2}{2E^*}.
\label{eq:dB}
\end{equation}
Such stripes are islands of $w$ atoms with period $2w-1=2\ell$ on one face of a flat slab, which leaves $w-2$ fourfold atoms on the island and $w-2$ in the trench. Their energy per step is $\tfrac12(E-Ne_b)-2\gamma_0\ell$. These results are leading order in $h/\ell$.

\section{The converged series}

The field of the step array decays into the solid ($z<0$) as $e^{kz}$ times a term linear in $z$, with $k\approx2\pi/\ell$, so the thickness needed scales with $\ell$. At $\ell=12.5$, $W$ differs from its $L=88$ value by $2.7\times10^{-5}$ eV for $L=16$, a tenth of $B/\ell^2=2.7\times10^{-4}$ eV, and by $-1\times10^{-10}$ eV for $L=44$, a thickness of about $3\ell$. All vicinal slabs use $L=88$.

The flat slab gives $\gamma_0=0.198680$ and $\tau=0.4165$ eV$/r_0$. The fixed fit with $\beta,B,C,D$ on the nine slabs with $n\ge10$ gives $\beta=0.10632$ eV, $B=0.0422$ eV$\,r_0^2$, $C=-0.068$ eV$\,r_0^3$, $D=0.066$ eV$\,r_0^4$, and $A=6B/\pi^2=0.0257$ eV$\,r_0^2$. $C$ and $D$ are effective values that depend on where the series is cut. If the crystal is read as atomic rows repeating along the step with $r_0=2.5$ \AA, these become $\gamma_0=0.51$ J/m$^2$, $\beta=42.5$ meV/\AA\ and $A=64$ meV\,\AA.

The five stripe slabs give the same $\beta$ (0.1063189 against 0.1063191 eV) and $B_s=0.0270$ eV$\,r_0^2$. From their virial $p_x=-0.6253$ eV at the widest stripe, and $\tau h=0.3607$ eV, so \eqref{eq:Bv} and \eqref{eq:dB} predict
\begin{align}
B_v&=\pi(0.3910+0.1301)/(3\times13.199)=0.0413,\\
B_v-B_s&=\pi\times0.1301/(2\times13.199)=0.0155,
\end{align}
against fitted values $0.0422$ and $0.0152$, each within about 2\% of the prediction; the program asserts agreement within 5\%. Unlike steps also repel here, because the energy of an unlike pair is proportional to $p_x^2-\tau^2h^2=0.261$ eV$^2$, which is positive. The virial $p_x$ has not converged: it drifts from $-0.6130$ to $-0.6253$ eV between $\ell=10.5$ and $20.5$. A drift as $1/\ell$ would extrapolate the last two stripes to $(20.5\times0.62526-17.5\times0.62336)/3=0.636$ in magnitude and raise $B_v$ to about $0.0424$. The slope of $p_x$ against $1/\ell$ falls from 0.29 to 0.23 eV$\,r_0$ across the five stripes, so the drift dies out faster than $1/\ell$ and these extrapolated values are too high: the limit of $B_v$ lies between $0.0413$ and $0.0424$. The free fit on the nine vicinal slabs recovers the flat-slab $\gamma_0$ to $2\times10^{-8}$ eV$/r_0$ and gives $B=0.0426$. The fixed and free values differ by $0.0004$, about 1\% of $B$, so the supported value is $B\approx0.042$, with the free fit rounding to $0.043$.

A fit of the unprojected $\gamma$ returns a $\rho^2$ coefficient $-0.07456$ against $-\gamma_0h^2/2=-0.07450$ eV$\,r_0$, which also tests the absence of a $1/\ell$ term in $W$. Its $\rho^3$ coefficient is $0.0035$ against $0.0422-0.0399=0.0023$; the difference is 3\% of $B$. Read as an interaction, this coefficient would be too small by a factor of ten or more.

\section{An error in the terrace energy}

Let the reference be $\gamma_0+\delta$. The fitted data become $\tilde\varepsilon=\varepsilon-\delta\,\ell$. For the two-term model $y=\beta+Bx$ with $x=\ell^{-2}$, setting to zero the derivatives of $\sum(y-\beta-Bx)^2$ gives $\beta=\langle y\rangle-B\langle x\rangle$ and $B=\mathrm{cov}(y,x)/\mathrm{var}(x)$, averages being taken over the slabs. Both are linear in $y$, so the shifts are $s_\beta\delta$ and $s_B\delta$ with
\begin{equation}
s_B=-\frac{\mathrm{cov}(\ell,x)}{\mathrm{var}(x)},\qquad s_\beta=-\langle\ell\rangle-s_B\langle x\rangle.
\label{eq:s}
\end{equation}
Since $x$ falls as $\ell$ grows, the covariance is negative: a reference that is too high raises $B$ and lowers $\beta$. For two slabs $s_B=-(\ell_1-\ell_2)/(x_1-x_2)$ with $x_1-x_2=(\ell_2-\ell_1)(\ell_1+\ell_2)/\ell_1^2\ell_2^2$, and $s_\beta=-\ell_1-s_Bx_1$, so
\begin{equation}
s_B=\frac{\ell_1^2\ell_2^2}{\ell_1+\ell_2},\qquad s_\beta=-\frac{\ell_1^2+\ell_1\ell_2+\ell_2^2}{\ell_1+\ell_2}.
\end{equation}
For $\ell=4.5$ and $8.5$ these are $20.25\times72.25/13=112.5\,r_0^3$ and $-130.75/13=-10.06\,r_0$. Scaling all spacings by $\kappa$ scales the covariance by $\kappa^{-1}$ and the variance by $\kappa^{-4}$, so $s_B\propto\kappa^3$ and $s_\beta\propto\kappa$; refits on $n=4,5,7$ and $n=13,16,22$, whose spacings differ by a factor 3, give the ratios 27 and 3. The spurious term $\delta\,\ell$ exceeds the signal $B/\ell^2$ beyond $\ell^*=(B/\delta)^{1/3}$.

Two settings produce such a $\delta$. A flat reference strained by $\eta$ along the surface gains $\tau\eta$ per face and unstrained length, and its $L$ atoms store $\tfrac12E^*\eta^2\Omega$ each (uniaxial stress, normal direction free), shared by two faces:
\begin{equation}
\delta=\tau\eta+\tfrac14L\Omega E^*\eta^2 .
\end{equation}
For $\eta=10^{-4}$ this is $4.165\times10^{-5}+0.251\times10^{-5}=4.416\times10^{-5}$ eV$/r_0$, and the strained slab gives $4.415\times10^{-5}$. This holds when the energy of the reference is divided by the unstrained length; division by the actual cell length lowers $\delta$ by about $\gamma_0\eta$, to $2.43\times10^{-5}$ eV$/r_0$. At $\eta=10^{-3}$ the slab gives $6.66\times10^{-4}$, 0.3\% below the formula, which omits surface elasticity and cubic bulk terms. An error $\delta e$ in $e_b$ changes $W$ by $-\delta e\,L\ell/2$ and the $\gamma_0$ of a flat slab of $L_f$ rows by $-\delta e\,L_f/2$. Their combination in $\varepsilon$ is $-\delta\,\ell$ with
\begin{equation}
\delta=\tfrac12\,\delta e\,(L-L_f).
\end{equation}
At $L_f=L$ the bulk energy drops out, $\varepsilon=\tfrac12(E-\ell E_{\rm flat})$, where $E_{\rm flat}$ refers to a cell one atom wide. If $L$ varies along the series, the error in $W$ is no longer proportional to $\ell$ and in general neither setting keeps it out of $B$. An exception is a series with constant $N=L\ell$, where the free fit puts the error into $\beta$.

On the short window $n=4$--$8$, $s_B=107.2\,r_0^3$ and $s_\beta=-6.50-107.22\times0.027546=-9.453\,r_0$. The fixed two-term fit gives $\beta=0.106421$ eV and $B=0.0287$. The strain $10^{-4}$, a relative error of $2.2\times10^{-4}$ in $\gamma_0$, shifts $B$ by $107.22\times4.415\times10^{-5}=0.0047$ to $0.0335$ and $\beta$ by $-0.00042$ to $0.106004$ eV, with $\ell^*=9.85\,r_0$. The shift in $\beta$ is 0.4\% of $\beta$; that in $B$ is 11\% of the converged $B$. The bulk error $10^{-5}$ eV with $L_f=24$ gives $\delta=3.2\times10^{-4}$ eV$/r_0$ and $B=0.0287+0.0343=0.0630$, while $L_f=88$ leaves $0.0287$. Keeping the shift below 10\% of the converged $B$ needs $|\delta|<0.00422/107.2=3.9\times10^{-5}$ eV$/r_0$, or $2\times10^{-4}$ of $\gamma_0$.

\section{Fixed or free}

Collect the columns $1$ and $x$ in a matrix $X$, the spacings in a vector $\boldsymbol\ell$, and let $X^+=(X^TX)^{-1}X^T$, $Q=1-XX^+$. $Q$ is a symmetric projector with $X^TQ=0$, and $\mathbf s=(s_\beta,s_B)=-X^+\boldsymbol\ell$. For a trial terrace energy $g$ the best $(\beta,B)$ is $\mathbf c(g)=X^+\mathbf W+g\,\mathbf s$ and the residual is $Q(\mathbf W-g\boldsymbol\ell)$. Minimising its square over $g$ gives $\hat g=\boldsymbol\ell^TQ\mathbf W/\boldsymbol\ell^TQ\boldsymbol\ell$. The free fit is therefore a fixed fit with $\delta=\hat g-\gamma_0$. On the short window $\hat g-\gamma_0=-2.78\times10^{-5}$ eV$/r_0$, and $0.02873-107.22\times2.78\times10^{-5}=0.02575$ is the free $B$.

Suppose the $W$ carry independent errors of equal standard deviation $\sigma$. The covariance of $X^+\mathbf W$ with $\hat g$ is proportional to $X^+Q\boldsymbol\ell=0$, so the variances add. With an independent reference error of standard deviation $\sigma_\gamma$ in the fixed setting,
\begin{align}
\mathrm{var}_{\rm free}(B)&=\sigma^2[(X^TX)^{-1}]_{BB}+s_B^2\,\sigma_{\hat g}^2,\qquad \sigma_{\hat g}^2=\frac{\sigma^2}{\boldsymbol\ell^TQ\boldsymbol\ell},\\
\mathrm{var}_{\rm fixed}(B)&=\sigma^2[(X^TX)^{-1}]_{BB}+s_B^2\,\sigma_\gamma^2,
\end{align}
and likewise for $\beta$. As far as variance goes, fixing wins when $\sigma_\gamma<\sigma_{\hat g}$. If the fitted model is otherwise unbiased, a systematic $\delta$ enters the mean square error as $\delta^2$ in place of $\sigma_\gamma^2$. With a truncation bias $b$ in $B$ the squared bias is $(b+s_B\delta)^2$, whose cross term can have either sign and can exceed the $\delta^2$ term. For $\sigma=10^{-4}$ eV on the short window $\sigma_{\hat g}=1.16\times10^{-4}$ eV$/r_0$, and the standard deviation of $B$ rises from $0.0035$ with an error-free reference to $[0.00352^2+(107.22\times1.16\times10^{-4})^2]^{1/2}=0.0129$, about 30\% of $B$; that of $\beta$ rises from $1.1\times10^{-4}$ to $1.1\times10^{-3}$ eV. Sampled noise reproduces these within the asserted 3\%. The strained reference lies below the break-even value and the mismatched bulk reference above it.

An unweighted fit of $f-\gamma_0$ against $\rho$ divides each equation by $\ell$. Any linear unbiased estimator is $P=X^++R$ with $RX=0$, whence $R(X^+)^T=0$ and $PP^T=(X^TX)^{-1}+RR^T$. For equal errors in $W$ the $f$ weights therefore cannot lower the variance; here the standard deviation of $B$ goes from $0.0035$ to $0.0037$.

The rule ignores the omitted terms of \eqref{eq:W}, and on the short window their effect exceeds that of the noise of $10^{-4}$ eV, clearly in the fixed setting ($0.0135$ against $0.0035$) and only slightly in the free one ($0.0165$ against $0.0129$): the fixed $B=0.0287$ and free $B=0.0258$ lie 32\% and 39\% below $0.0422$ with no noise and a correct reference. The strained reference moved $B$ towards the converged value by a cancellation of two unrelated errors. The second difference of $W$ over consecutive $n$ removes $\gamma_0\ell+\beta$ but not the truncation. Since $(\ell^{-2})''=6\ell^{-4}$, $(\ell^{-3})''=12\ell^{-5}$ and $(\ell^{-4})''=20\ell^{-6}$, its ratio to the second difference of $\ell^{-2}$ estimates $B+2C/\ell+10D/3\ell^2$, which at $\ell=12.5$ is $0.0422-0.0108+0.0014=0.0328$; the slabs give $0.0327$.

\section{Choosing the settings}

Fit $W$ or $\varepsilon$ against the projected spacing. Build the flat reference with the lattice constant and the number of rows of the vicinal slabs, hold that number constant along the series, and take it from the widest terrace, a thickness $Lh$ of about $3\ell$ ($L\approx3.5\ell$ rows) being sufficient in this model. Before computing any energy, evaluate $s_B$ and $\boldsymbol\ell^TQ\boldsymbol\ell$, which depend on the spacings alone. For a tolerated fraction $\alpha$ of $B$ the reference must satisfy $|\delta|<\alpha B/s_B$, with \eqref{eq:Bv} supplying an estimate of $B$ from $\tau$, $p_x$ and $E^*$ if the crystal is elastically isotropic. Where the truncation error is negligible, fix $\gamma_0$ if its error relative to the vicinal cells is below $\sigma_{\hat g}$, and fit it otherwise. With more columns in $X$ the same rule holds with $\mathbf s=-X^+\boldsymbol\ell$, and the numbers must be recomputed: the four-term fit on $n\ge10$ has $s_B\approx1.8\times10^4\,r_0^3$, so that 10\% of $B$ there needs $|\delta|<2.4\times10^{-7}$ eV$/r_0$.

With the columns of $X$ unchanged, widening the terraces by $\kappa$ reduces the relative weight of $C$ as $\kappa^{-1}$, tightens the demand on $\delta$ as $\kappa^{-3}$ and, since $x$ scales as $\kappa^{-2}$, that on $\sigma$ as $\kappa^{-2}$. If the attainable precision does not allow both, the series still determines $\beta$ much better than $B$ (with a correct reference the noise-free short fixed fit is off by 0.1\% of $\beta$), and the fitted $B$ is an effective coefficient for that window. Where steps also interact through oscillating electron density, \eqref{eq:W} needs further terms. At finite temperature the entropic repulsion of meandering steps also goes as $1/\ell^2$ at leading order, so $B$ is then no longer purely elastic. In both cases \eqref{eq:s} and the variance rule, in matrix form, carry over to any model linear in its parameters. The numerical output follows; its line beginning ``noise free'' refers to the free fit with noise of $10^{-4}$ eV.

\section*{Numerical output}
Output:
\begin{verbatim}
xi = 1.0 eV, p = 10.0, q = 3.0, Arep = 0.122474 eV, eb = -1.714643 eV, h = 0.866025 r0, L = 88
lam = 10.6066, mu = 4.2426, Es = 13.1993 eV/r0^2
c3 = 0.350015, c4 = 0.204541, c5 = 0.090947 eV
unrelaxed: g0 = 0.204541 eV/r0, beta = 0.134152 eV
relaxed flat: g0 = 0.19867977 eV/r0, tau = 0.416452 eV/r0 (finite diff 0.416448)
vicinal n= 4 l= 4.5 r0 N= 396 W=1.00188820 eV eps=0.10782922 eV
vicinal n= 5 l= 5.5 r0 N= 484 W=1.20012444 eV eps=0.10738570 eV
vicinal n= 6 l= 6.5 r0 N= 572 W=1.39852960 eV eps=0.10711108 eV
vicinal n= 7 l= 7.5 r0 N= 660 W=1.59702900 eV eps=0.10693071 eV
vicinal n= 8 l= 8.5 r0 N= 748 W=1.79558402 eV eps=0.10680595 eV
vicinal n= 9 l= 9.5 r0 N= 836 W=1.99417382 eV eps=0.10671599 eV
vicinal n=10 l=10.5 r0 N= 924 W=2.19278652 eV eps=0.10664891 eV
vicinal n=11 l=11.5 r0 N=1012 W=2.39141491 eV eps=0.10659753 eV
vicinal n=12 l=12.5 r0 N=1100 W=2.59005445 eV eps=0.10655730 eV
vicinal n=13 l=13.5 r0 N=1188 W=2.78870211 eV eps=0.10652519 eV
vicinal n=14 l=14.5 r0 N=1276 W=2.98735586 eV eps=0.10649916 eV
vicinal n=16 l=16.5 r0 N=1452 W=3.38467622 eV eps=0.10645998 eV
vicinal n=18 l=18.5 r0 N=1628 W=3.78200810 eV eps=0.10643232 eV
vicinal n=20 l=20.5 r0 N=1804 W=4.17934740 eV eps=0.10641207 eV
vicinal n=22 l=22.5 r0 N=1980 W=4.57669169 eV eps=0.10639681 eV
stripe l=10.5 r0 eps=0.10655458 eV px=-0.61301 eV
stripe l=12.5 r0 eps=0.10648689 eV px=-0.61743 eV
stripe l=14.5 r0 eps=0.10644456 eV px=-0.62041 eV
stripe l=17.5 r0 eps=0.10640570 eV px=-0.62336 eV
stripe l=20.5 r0 eps=0.10638240 eV px=-0.62526 eV
thickness error of W, n=12: L=16 2.67e-05 eV, L=44 -9.60e-11 eV; B/l^2 = 2.70e-04 eV
fixed fit n>=10: beta = 0.1063191 eV, B = 0.04221 eV r0^2
  C = -0.0677 eV r0^3, D = 0.0662 eV r0^4, A = 6B/pi^2 = 0.02566 eV r0^2
stripe fit: beta = 0.1063189 eV, Bs = 0.02703 eV r0^2
dipoles: px = -0.62526 eV, tau h = 0.36066 eV
elasticity: Bv = 0.04134, Bs = 0.02586, Bv-Bs = 0.01548 (fit 0.01518) eV r0^2
free fit n>=10: g0 error 2.20e-08 eV/r0, beta = 0.1063183 eV, B = 0.04260 eV r0^2
unprojected: rho^2 coef -0.07456 (-g0 h^2/2 = -0.07450) eV r0
unprojected: rho^3 coef 0.00350 (B-beta h^2/2 = 0.00234) eV r0^2
beta shift if n replaces l: g0/2 = 0.09934 eV
n=4..8 fixed: beta = 0.106421 eV, B = 0.02873 eV r0^2
n=4..8 free: g0 error -2.78e-05 eV/r0, beta = 0.106684 eV, B = 0.02575 eV r0^2
second difference at n=12: B = 0.03274 eV r0^2
n=4..8: <l> = 6.50 r0, <x> = 0.027546 r0^-2, s_beta = -9.453 r0, s_B = 107.22 r0^3
two slabs l=4.5, 8.5: s_beta = -10.058 r0, s_B = 112.54 r0^3
tripled window: ratios 3.0000, 27.0000
strain 0.0001: delta = 4.4153e-05 (formula 4.4160e-05) eV/r0
strain 0.001: delta = 6.6597e-04 (formula 6.6793e-04) eV/r0
strain 1e-4: delta/g0 = 2.22e-04, l* = 9.85 r0
strain 1e-4 refit: beta = 0.106004 eV, B = 0.03346 eV r0^2
de = 1e-05 eV, flat L=24: delta = 3.20e-04 eV/r0, B = 0.06304; flat L=88: B = 0.02873 eV r0^2
delta for 10% in B: 3.94e-05 eV/r0 = 1.98e-04 of g0
noise 0.0001 eV fixed: sd beta 1.07e-04 eV, sd B 3.52e-03 eV r0^2
noise free: sd g0 1.16e-04 eV/r0, sd beta 1.10e-03 eV, sd B 1.29e-02 eV r0^2
noise, f-vs-rho weights: sd beta 1.14e-04 eV, sd B 3.71e-03 eV r0^2
rows of repeat r0 = 2.5 A: g0 = 0.5093 J/m^2, beta = 42.53 meV/A, A = 64.2 meV A
all tests passed
\end{verbatim}
